# Why Xenon Ions Are Weaker 13.5 nm Emitters Than Tin Ions: test program

```python
# Claim under test: free tin ions emit strongly near 13.5 nm through the group
# 4d^n - (4d^(n-1)4f + 4p^5 4d^(n+1)); in xenon that group lies near 11 nm and
# the strength near 13.5 nm is mainly 4d^8 - 4d^7 5p of Xe10+.
# Symbols: n = number of 4d electrons, f = oscillator strength per ion averaged
# over the ground configuration, F^k and G^k = Slater integrals, X = displacement
# of the bright 1P level of 4d^9 4f from its configuration average.
# Method: configuration-average Hartree-Fock (spin-free X2C one-electron part),
# then diagonalization over determinants. Atomic units unless a name says eV/nm.
import math
import itertools
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, null_space
from scipy.ndimage import gaussian_filter1d
from scipy.sparse import coo_matrix, diags
from sympy.physics.wigner import gaunt

EV = sc.physical_constants['Hartree energy in eV'][0]
ALPHA = sc.fine_structure
HC = sc.h * sc.c / sc.e * 1e9          # eV nm
SCALE = 0.85                           # empirical factor on Coulomb splittings and configuration coupling


@lru_cache(maxsize=None)
def ck(k, l, m, lp, mp):
    """Angular integral <l m| C^k_(m-mp) |lp mp>."""
    q = m - mp
    if abs(q) > k or k < abs(l - lp) or k > l + lp or (k + l + lp) % 2:
        return 0.0
    sign = -1.0 if m % 2 else 1.0
    return sign * math.sqrt(4 * math.pi / (2 * k + 1)) * float(gaunt(l, k, lp, -m, q, mp))


@lru_cache(maxsize=None)
def sq3j(l, k, lp):
    """Square of the 3j symbol (l k lp; 0 0 0), from the sum of squared ck."""
    total = sum(ck(k, l, m, lp, mp) ** 2
                for m in range(-l, l + 1) for mp in range(-lp, lp + 1))
    return total / ((2 * l + 1) * (2 * lp + 1))


# ---------- radial functions: Gaussians on a logarithmic mesh ----------
def make_space(step, ratio):
    r = np.exp(np.arange(math.log(1e-6), math.log(20.0), step))
    lo, hi = np.minimum.outer(r, r), np.maximum.outer(r, r)
    kern = []
    for k in range(7):
        mat = (lo / hi) ** k / hi
        # end correction of the trapezoid rule at the kink r = r'
        mat[np.diag_indices(len(r))] -= step * (2 * k + 1) / (12 * r)
        kern.append(mat * np.outer(step * r, step * r))
    sp = SimpleNamespace(r=r, step=step, kern=kern, R={}, dR={}, U={})
    for l, top in enumerate((2e7, 5e5, 3e4, 1.5e3)):
        count = int(math.log(top / 0.08) / math.log(ratio)) + 1
        a = (0.08 * ratio ** np.arange(count))[:, None]
        f = r ** l * np.exp(-a * r ** 2)
        f /= np.sqrt((f * f * step * r ** 3).sum(1))[:, None]
        df = (l / r - 2 * a * r) * f
        s, v = np.linalg.eigh((f * step * r ** 3) @ f.T)
        keep = s > 1e-9 * s[-1]
        t = (v[:, keep] / np.sqrt(s[keep])).T
        sp.R[l], sp.dR[l] = t @ f, t @ df
        sp.U[l] = sp.R[l] * r
    return sp


def one_electron(sp, l, z):
    """Spin-free X2C Hamiltonian of one electron at a point nucleus."""
    R, dR, r = sp.R[l], sp.dR[l], sp.r
    w = sp.step * r ** 3

    def grad(g):
        return (dR * w * g) @ dR.T + l * (l + 1) * (R * w * g / r ** 2) @ R.T
    V, T, W = -(R * w * z / r) @ R.T, 0.5 * grad(1.0), -grad(z / r)
    n, a2 = len(R), ALPHA ** 2
    low = W * a2 / 4 - T
    D = np.block([[V, T], [T, low]])
    N = np.block([[np.eye(n), np.zeros((n, n))], [np.zeros((n, n)), T * a2 / 2]])
    c = eigh((D + D.T) / 2, (N + N.T) / 2)[1][:, n:]
    X = np.linalg.solve(c[:n].T, c[n:].T).T
    S = np.eye(n) + X.T @ T @ X * a2 / 2
    H = V + T @ X + X.T @ T + X.T @ low @ X
    s, v = np.linalg.eigh((S + S.T) / 2)
    root = (v / np.sqrt(s)) @ v.T
    H = root @ H @ root
    return (H + H.T) / 2


def fock(sp, h, l, shells, own=None):
    """Configuration-average Fock matrix; 'own' marks the open shell acted on."""
    F, U, y = h[l].copy(), sp.U[l], np.zeros(len(sp.r))
    for name, (lb, w, c) in shells.items():
        u = c @ sp.U[lb]
        if name == own:
            y += (w - 1) * (sp.kern[0] @ u ** 2)
            for k in range(2, 2 * l + 1, 2):
                part = (2 * l + 1) / (4 * l + 1) * sq3j(l, k, l)
                y -= (w - 1) * part * (sp.kern[k] @ u ** 2)
        else:
            y += w * (sp.kern[0] @ u ** 2)
            A = U * u
            for k in range(abs(l - lb), l + lb + 1, 2):
                F -= 0.5 * w * sq3j(l, k, lb) * (A @ sp.kern[k] @ A.T)
    F += (U * y) @ U.T
    return (F + F.T) / 2


CLOSED = {0: 4, 1: 3, 2: 1}            # 1s-4s, 2p-4p, 3d


def label(l, i):
    return f"{l + 1 + i}{'spdf'[l]}"


def lowest_outside(F, l, shells):
    """Lowest orbital of F orthogonal to the closed shells of the same l."""
    if l not in CLOSED:
        e, v = np.linalg.eigh(F)
        return e[0], v[:, 0]
    Q = null_space(np.array([shells[label(l, i)][2] for i in range(CLOSED[l])]))
    e, v = np.linalg.eigh(Q.T @ F @ Q)
    return e[0], Q @ v[:, 0]


def scf(sp, h, z, n_d, start=None, extra=None):
    opened = {'4d': (2, n_d)}
    if extra:
        opened[extra] = ({'4f': 3, '5p': 1}[extra], 1)
    if start is None:
        shells = {}
        screen = (35 + n_d) * (1 - (1 + 0.6 * z ** (1 / 3) * sp.r) ** -2)
        for l, count in CLOSED.items():
            v = np.linalg.eigh(h[l] + (sp.U[l] * sp.step * screen) @ sp.U[l].T)[1]
            for i in range(count):
                shells[label(l, i)] = (l, 4 * l + 2, v[:, i])
            if l == 2:
                shells['4d'] = (2, n_d, v[:, 1])
    else:
        shells = dict(start)
        shells['4d'] = (2, n_d, start['4d'][2])
    for _ in range(150):
        new, energy = {}, 0.0
        for l, count in CLOSED.items():
            F = fock(sp, h, l, shells)
            v = np.linalg.eigh(F)[1]
            for i in range(count):
                c = v[:, i]
                new[label(l, i)] = (l, 4 * l + 2, c)
                energy += 0.5 * (4 * l + 2) * (c @ (h[l] + F) @ c)
        for name, (l, w) in opened.items():
            F = fock(sp, h, l, shells, own=name)
            c = lowest_outside(F, l, new)[1]
            new[name] = (l, w, c)
            energy += 0.5 * w * (c @ (h[l] + F) @ c)
        change, mixed = 0.0, {}
        for name, (l, w, c) in new.items():
            old = shells[name][2]
            if c @ old < 0:
                c = -c
            change = max(change, np.abs(c - old).max())
            m = 0.7 * c + 0.3 * old
            mixed[name] = (l, w, m / np.linalg.norm(m))
        if change < 1e-7:
            return new, energy
        shells = mixed
    raise AssertionError("self-consistent field did not converge")


def ion_orbitals(sp, h, z, n, start=None):
    """Ground-configuration orbitals plus 4f and 5p in the field of 4d^(n-1)."""
    shells, energy = scf(sp, h, z, n, start)
    c4d = shells['4d'][2]
    field = {**shells, '4d': (2, n - 1, c4d)}
    e4d = c4d @ fock(sp, h, 2, shells, own='4d') @ c4d
    e4f, c4f = lowest_outside(fock(sp, h, 3, field), 3, shells)
    e5p, c5p = lowest_outside(fock(sp, h, 1, field), 1, shells)
    orb = [shells['4p'][2], c4d, c4f, c5p]
    return SimpleNamespace(shells=shells, field=field, energy=energy, orb=orb,
                           gap4f=e4f - e4d, gap5p=e5p - e4d, n=n, z=z)


# ---------- determinants over the spin orbitals of 4p, 4d, 4f, 5p ----------
ACTIVE_L = (1, 2, 3, 1)
SPIN = [(i, l, m, s) for i, l in enumerate(ACTIVE_L)
        for m in range(-l, l + 1) for s in (-1, 1)]
SH, LL, MM, SS = np.array(SPIN).T
EDGE = (0, 6, 16, 30, 36)
BIT = np.left_shift(np.int64(1), np.arange(36, dtype=np.int64))
CK = np.array([[[ck(k, p[1], p[2], q[1], q[2]) if p[3] == q[3] else 0.0
                 for q in SPIN] for p in SPIN] for k in range(6)])
# angular part of z: the component that leaves m unchanged
Z_ANGULAR = CK[1] * (MM[:, None] == MM[None, :])
GROUPS = {}
for a, b in itertools.combinations(range(36), 2):
    if a < 16:                         # never two electrons in 4f and 5p
        key = (MM[a] + MM[b], SS[a] + SS[b], (LL[a] + LL[b]) % 2)
        GROUPS.setdefault(key, []).append((a, b))


def det_space(confs):
    codes, conf = [], []
    for index, occupation in enumerate(confs):
        parts = [itertools.combinations(range(EDGE[i], EDGE[i + 1]), occupation[i])
                 for i in range(4)]
        for combo in itertools.product(*parts):
            codes.append(sum(1 << j for part in combo for j in part))
            conf.append(index)
    codes, conf = np.array(codes, dtype=np.int64), np.array(conf)
    order = np.argsort(codes)
    codes, conf = codes[order], conf[order]
    occ = (codes[:, None] >> np.arange(36)) & 1
    return SimpleNamespace(codes=codes, conf=conf, occ=occ,
                           before=np.cumsum(occ, 1) - occ, m2=occ @ (2 * MM + SS))


def locate(space, wanted):
    pos = np.searchsorted(space.codes, wanted)
    pos[pos == len(space.codes)] = 0
    return pos, space.codes[pos] == wanted


def assemble(parts, shape):
    if not parts:
        return coo_matrix(shape).tocsr()
    rows, cols, vals = (np.concatenate(x) for x in zip(*parts))
    return coo_matrix((vals, (rows, cols)), shape=shape).tocsr()


def one_body(t, bra, ket):
    parts = []
    for p, q in np.argwhere(np.abs(t) > 1e-12):
        i = np.flatnonzero(ket.occ[:, q])
        rest = ket.codes[i] - BIT[q]
        free = (rest & BIT[p]) == 0
        i = i[free]
        j, good = locate(bra, rest[free] + BIT[p])
        i, j = i[good], j[good]
        sign = 1 - 2 * ((ket.before[i, q] + bra.before[j, p]) & 1)
        parts.append((j, i, t[p, q] * sign))
    return assemble(parts, (len(bra.codes), len(ket.codes)))


def two_body(space, slater):
    parts = []
    for pairs in GROUPS.values():
        A, B = np.array(pairs).T
        a, b, c, d = A[:, None], B[:, None], A[None, :], B[None, :]
        V = np.zeros((len(A), len(A)))
        for k in range(6):
            V += CK[k][c, a] * CK[k][b, d] * slater[k][SH[a], SH[c], SH[b], SH[d]]
            V -= CK[k][d, a] * CK[k][b, c] * slater[k][SH[a], SH[d], SH[b], SH[c]]
        for x in range(len(A)):
            sel = np.flatnonzero(space.occ[:, A[x]] & space.occ[:, B[x]])
            if len(sel) == 0:
                continue
            rest = space.codes[sel] - BIT[A[x]] - BIT[B[x]]
            sx = space.before[sel, A[x]] + space.before[sel, B[x]]
            for y in range(x, len(A)):
                if abs(V[x, y]) < 1e-11:
                    continue
                bits = BIT[A[y]] + BIT[B[y]]
                free = np.flatnonzero((rest & bits) == 0)
                j, good = locate(space, rest[free] + bits)
                i, j = free[good], j[good]
                if len(i) == 0:
                    continue
                sy = space.before[j, A[y]] + space.before[j, B[y]]
                val = V[x, y] * (1 - 2 * ((sx[i] + sy) & 1))
                parts.append((j, sel[i], val))
                if y > x:
                    parts.append((sel[i], j, val))
    return assemble(parts, (len(space.codes),) * 2)


def build_ci(sp, h, ion):
    n, orb, r = ion.n, ion.orb, sp.r
    u = np.array([orb[i] @ sp.U[l] for i, l in enumerate(ACTIVE_L)])
    prod = (u[:, None] * u[None]).reshape(16, -1)
    slater = [(prod @ sp.kern[k] @ prod.T).reshape(4, 4, 4, 4) for k in range(6)]
    core = {k: v for k, v in ion.shells.items() if k not in ('4p', '4d')}
    Fc = {l: fock(sp, h, l, core) for l in (1, 2, 3)}
    density = sum(w * (c @ sp.U[l]) ** 2 for l, w, c in ion.field.values())
    inside = np.cumsum(density * sp.step * r)
    weight = 0.5 * ALPHA ** 2 * (ion.z - inside) / r ** 3 * sp.step * r
    zeta = (u * weight) @ u.T
    rad = (u * r * sp.step * r) @ u.T
    t, so = np.zeros((36, 36)), np.zeros((36, 36))
    for p, (i, l, m, s) in enumerate(SPIN):
        for q, (j, l2, m2, s2) in enumerate(SPIN):
            if l != l2:
                continue
            if m == m2 and s == s2:
                t[p, q] = orb[i] @ Fc[l] @ orb[j]
                so[p, q] = zeta[i, j] * m * s / 2
            elif m + s / 2 == m2 + s2 / 2 and abs(m - m2) == 1:
                so[p, q] = zeta[i, j] * 0.5 * math.sqrt(l * (l + 1) - m * m2)
    even = det_space([(6, n, 0, 0)])
    odd = det_space([(6, n - 1, 1, 0), (5, n + 1, 0, 0), (6, n - 1, 0, 1)])
    for space in (even, odd):
        space.H = one_body(t, space, space) + two_body(space, slater)
        space.SO = one_body(so, space, space)
        diag = space.H.diagonal()
        space.avg = np.array([diag[space.conf == c].mean()
                              for c in range(space.conf.max() + 1)])
    dip = one_body(Z_ANGULAR * rad[SH[:, None], SH[None, :]], odd, even)
    return SimpleNamespace(even=even, odd=odd, dip=dip, slater=slater, rad=rad, n=n)


def spectrum(ci, scale=SCALE, keep=(0, 1, 2), kt_ev=np.inf):
    """Lines: energy (eV), f per ion, 5p share of the upper level."""
    mats = [scale * s.H + diags((1 - scale) * s.avg[s.conf]) + s.SO
            for s in (ci.even, ci.odd)]
    He, Ho = (m.tocsr() for m in mats)
    out, partition = [], 0.0
    for m2 in np.unique(ci.even.m2[ci.even.m2 >= 0]):
        ie = np.flatnonzero(ci.even.m2 == m2)
        io = np.flatnonzero((ci.odd.m2 == m2) & np.isin(ci.odd.conf, keep))
        e, v = np.linalg.eigh(He[ie][:, ie].toarray())
        eo, vo = np.linalg.eigh(Ho[io][:, io].toarray())
        mult = 1 if m2 == 0 else 2
        pop = mult * np.exp(-(e - ci.even.avg[0]) * EV / kt_ev)
        partition += pop.sum()
        z2 = (vo.T @ (ci.dip[io][:, ie].toarray() @ v)) ** 2
        gap = eo[:, None] - e[None]
        share = (vo[ci.odd.conf[io] == 2] ** 2).sum(0)[:, None] + 0 * gap
        out.append(np.array([gap * EV, 2 * gap * z2 * pop, share]).reshape(3, -1))
    lines = np.concatenate(out, axis=1)
    lines[1] /= partition
    return lines


def in_range(lines, lo_nm, hi_nm):
    nm = HC / lines[0]
    return lines[1][(nm >= lo_nm) & (nm <= hi_nm)].sum()


def peak_nm(lines):
    hist, edges = np.histogram(lines[0], np.arange(50, 170, 0.1), weights=lines[1])
    best = np.argmax(gaussian_filter1d(hist, 10))
    return HC / (0.5 * (edges[best] + edges[best + 1]))


def mean_4f_ev(lines):
    w = lines[1] * (1 - lines[2])
    return (w * lines[0]).sum() / w.sum()


# ---------- tests of the radial tools ----------
sp = make_space(0.045, 2.1)
u1s = 2 * sp.r * np.exp(-sp.r)
u2p = sp.r ** 2 * np.exp(-sp.r / 2) / math.sqrt(24)
assert abs(u1s ** 2 @ sp.kern[0] @ u1s ** 2 - 5 / 8) < 1e-5
assert abs(u2p ** 2 @ sp.kern[2] @ u2p ** 2 - 45 / 512) < 1e-5
H1 = {z: {l: one_electron(sp, l, z) for l in range(4)} for z in (50, 54)}
dirac = (math.sqrt(1 - (54 * ALPHA) ** 2) - 1) / ALPHA ** 2
assert abs(np.linalg.eigvalsh(H1[54][0])[0] / dirac - 1) < 5e-5

# ---------- the six ions ----------
IONS = [('Xe', 54, 9), ('Xe', 54, 10), ('Xe', 54, 11),
        ('Sn', 50, 10), ('Sn', 50, 11), ('Sn', 50, 12)]
ions, cis, spectra, shift, closed_x = {}, {}, {}, {}, {}
previous = None
for symbol, z, charge in IONS:
    name = f"{symbol}{charge}+"
    n = z - 36 - charge
    ion = ion_orbitals(sp, H1[z], z, n, previous)
    previous = ion.shells
    ci = build_ci(sp, H1[z], ion)
    ions[name], cis[name], spectra[name] = ion, ci, spectrum(ci)
    # displacement of the closed-shell 1P level, from Slater integrals
    F = {k: ci.slater[k][1, 1, 2, 2] for k in (2, 4)}
    G = {k: ci.slater[k][1, 2, 1, 2] for k in (1, 3, 5)}
    amp = np.array([ck(1, 3, m, 2, m) for m in range(-2, 3)])
    amp /= np.linalg.norm(amp)
    dk = {k: sum(amp[m + 2] * amp[q + 2] * ck(k, 3, q, 3, m) * ck(k, 2, q, 2, m)
                 for m in range(-2, 3) for q in range(-2, 3)) for k in (2, 4)}
    x = 2 * G[1] - sum(35 * sq3j(2, k, 3) * G[k] for k in G) / 70
    x -= sum(dk[k] * F[k] for k in F)
    closed_x[name], shift[name] = x, (n - 1) / 9 * x
    # the same displacement from the explicit many-electron matrices
    i4f = np.flatnonzero(ci.odd.conf == 0)
    D = ci.dip[i4f]
    norm = D.multiply(D).sum()
    moment = (D.multiply(ci.odd.H[i4f][:, i4f] @ D).sum()
              - D.multiply(D @ ci.even.H).sum()) / norm
    gap = ci.odd.avg[0] - ci.even.avg[0]
    assert abs(moment - gap - shift[name]) < 1e-5
    # average intervals: determinant traces against orbital energies
    assert abs(gap - ion.gap4f) * EV < 2e-3
    assert abs(ci.odd.avg[2] - ci.even.avg[0] - ion.gap5p) * EV < 2e-3
    # total z strengths of the 4d-4f and 4d-5p arrays
    D5 = ci.dip[np.flatnonzero(ci.odd.conf == 2)]
    ways = math.comb(9, n - 1)
    assert abs(norm / (2 * ways * ci.rad[1, 2] ** 2) - 1) < 1e-8
    assert abs(D5.multiply(D5).sum() / (4 / 3 * ways * ci.rad[1, 3] ** 2) - 1) < 1e-8

# ---------- orbital relaxation, basis error and variants of the model ----------
# Ground-state correlation and higher nf orbitals are not estimated here; they
# mainly lower the strength of the 4d-4f + 4p-4d group, and with it the Sn/Xe ratio.
xe, sn = ions['Xe10+'], ions['Sn11+']
relax = {}
for extra, l, c, frozen in (('4f', 3, xe.orb[2], xe.gap4f), ('5p', 1, xe.orb[3], xe.gap5p)):
    start = {**xe.field, extra: (l, 1, c)}
    total = scf(sp, H1[54], 54, xe.n - 1, start, extra)[1]
    relax[extra] = (total - xe.energy - frozen) * EV
    assert relax[extra] < 0.05
fine = make_space(0.034, 1.9)
hf = {l: one_electron(fine, l, 54) for l in range(4)}
check = ion_orbitals(fine, hf, 54, 8)
conv4f, conv5p = (check.gap4f - xe.gap4f) * EV, (check.gap5p - xe.gap5p) * EV
assert max(abs(conv4f), abs(conv5p)) < 0.05
bare = {k: spectrum(cis[k], scale=1.0) for k in ('Xe10+', 'Sn11+')}
warm = {k: spectrum(cis[k], kt_ev=30.0) for k in ('Xe10+', 'Sn11+')}
no5p = spectrum(cis['Xe10+'], keep=(0, 1))

# ---------- output ----------
LO, HI = 13.5 * 0.99, 13.5 * 1.01
print(f"2% band: {LO:.3f} to {HI:.3f} nm; 13.5 nm = {HC / 13.5:.2f} eV")
print(f"scale on Coulomb splittings and configuration coupling: {SCALE}")
print("intervals in eV: average 4d-4f, average 4d-5p, displacement by exchange and direct terms")
for k in ions:
    print(f"{k} 4d^{ions[k].n}: {ions[k].gap4f * EV:.2f}, {ions[k].gap5p * EV:.2f}, "
          f"{shift[k] * EV:.2f} (unscaled)")
print("peak (nm), mean without 5p share (eV), f in 2% band, f in 12.5-14.5 nm, f total")
for k, s in spectra.items():
    print(f"{k}: {peak_nm(s):.2f}, {mean_4f_ev(s):.2f}, {in_range(s, LO, HI):.4f}, "
          f"{in_range(s, 12.5, 14.5):.3f}, {s[1].sum():.3f}")
for k in ('Xe10+', 'Sn11+'):
    ci = cis[k]
    rad = ci.rad
    print(f"{k} <4d|r|4f>, <4d|r|5p>: {abs(rad[1, 2]):.4f}, {abs(rad[1, 3]):.4f} bohr")
    print(f"{k} mean radius 4d, 4f, 5p: {rad[1, 1]:.3f}, {rad[2, 2]:.3f}, {rad[3, 3]:.3f} bohr")
    print(f"{k} strength ratio S(5p)/S(4f): {2 / 3 * (rad[1, 3] / rad[1, 2]) ** 2:.4f}")
    print(f"{k} G1(4d,4f): {ci.slater[1][1, 2, 1, 2] * EV:.2f} eV; "
          f"X: {closed_x[k] * EV:.2f} eV")
print(f"direct coefficients d2, d4: {dk[2]:.6f}, {dk[4]:.6f}")
print(f"Xe10+ average 4d-5p wavelength: {HC / (xe.gap5p * EV):.2f} nm")
wide_xe, wide_sn = (in_range(spectra[k], 12.5, 14.5) for k in ('Xe10+', 'Sn11+'))
wide_no = in_range(no5p, 12.5, 14.5)
print(f"Xe10+ f in 12.5-14.5 nm without 4d^7 5p: {wide_no:.4f}")
print(f"ratio Sn11+/Xe10+ of f in 12.5-14.5 nm: {wide_sn / wide_xe:.2f}")
step5p = (ions['Xe11+'].gap5p - ions['Xe9+'].gap5p) * EV / 2
step4f = (mean_4f_ev(spectra['Sn12+']) - mean_4f_ev(spectra['Sn10+'])) / 2
print(f"shift per unit charge, Xe 4d-5p average: {step5p:.2f} eV")
print(f"shift per unit charge, Sn 4d-4f group mean: {step4f:.2f} eV")
print(f"relaxation Xe10+ 4f, 5p: {relax['4f']:.2f}, {relax['5p']:.2f} eV")
print(f"finer basis and mesh, Xe10+ 4f, 5p: {conv4f:.4f}, {conv5p:.4f} eV")
for k in bare:
    print(f"{k} unscaled: peak {peak_nm(bare[k]):.2f} nm, "
          f"f in 12.5-14.5 nm {in_range(bare[k], 12.5, 14.5):.3f}")
    print(f"{k} at kT = 30 eV: f in 12.5-14.5 nm {in_range(warm[k], 12.5, 14.5):.3f}")

# ---------- tests of the physical claims ----------
assert abs(peak_nm(spectra['Xe10+']) - 11.0) < 1.0
for k in ('Sn10+', 'Sn11+', 'Sn12+'):
    assert abs(peak_nm(spectra[k]) - 13.5) < 1.0
    assert peak_nm(spectra[k]) > peak_nm(spectra['Xe10+']) + 1.0
assert 12.5 < HC / (xe.gap5p * EV) < 14.5
assert wide_no < 0.5 * wide_xe
assert wide_sn > 2 * wide_xe
assert step5p > 2 * abs(step4f)
print("done: every assertion held")
```

Output:

```
2% band: 13.365 to 13.635 nm; 13.5 nm = 91.84 eV
scale on Coulomb splittings and configuration coupling: 0.85
intervals in eV: average 4d-4f, average 4d-5p, displacement by exchange and direct terms
Xe9+ 4d^9: 90.03, 83.79, 23.05 (unscaled)
Xe10+ 4d^8: 92.55, 92.19, 21.28 (unscaled)
Xe11+ 4d^7: 94.74, 100.72, 18.99 (unscaled)
Sn10+ 4d^4: 76.88, 77.40, 8.24 (unscaled)
Sn11+ 4d^3: 78.96, 85.00, 5.73 (unscaled)
Sn12+ 4d^2: 80.77, 92.74, 2.96 (unscaled)
peak (nm), mean without 5p share (eV), f in 2% band, f in 12.5-14.5 nm, f total
Xe9+: 11.17, 110.91, 0.0326, 0.316, 12.638
Xe10+: 10.94, 113.30, 0.4202, 1.079, 11.708
Xe11+: 10.78, 115.13, 0.0075, 0.158, 10.749
Sn10+: 13.51, 91.87, 3.9448, 8.483, 9.301
Sn11+: 13.32, 92.99, 2.6991, 7.878, 8.386
Sn12+: 13.22, 93.25, 1.3351, 7.285, 7.518
Xe10+ <4d|r|4f>, <4d|r|5p>: 0.8375, 0.3762 bohr
Xe10+ mean radius 4d, 4f, 5p: 0.819, 0.985, 1.577 bohr
Xe10+ strength ratio S(5p)/S(4f): 0.1345
Xe10+ G1(4d,4f): 16.16 eV; X: 27.36 eV
Sn11+ <4d|r|4f>, <4d|r|5p>: 0.9155, 0.4088 bohr
Sn11+ mean radius 4d, 4f, 5p: 0.899, 1.043, 1.641 bohr
Sn11+ strength ratio S(5p)/S(4f): 0.1329
Sn11+ G1(4d,4f): 15.24 eV; X: 25.77 eV
direct coefficients d2, d4: 0.228571, 0.095238
Xe10+ average 4d-5p wavelength: 13.45 nm
Xe10+ f in 12.5-14.5 nm without 4d^7 5p: 0.0643
ratio Sn11+/Xe10+ of f in 12.5-14.5 nm: 7.30
shift per unit charge, Xe 4d-5p average: 8.47 eV
shift per unit charge, Sn 4d-4f group mean: 0.69 eV
relaxation Xe10+ 4f, 5p: -0.08, -0.79 eV
finer basis and mesh, Xe10+ 4f, 5p: -0.0001, -0.0039 eV
Xe10+ unscaled: peak 10.58 nm, f in 12.5-14.5 nm 1.054
Xe10+ at kT = 30 eV: f in 12.5-14.5 nm 1.078
Sn11+ unscaled: peak 12.95 nm, f in 12.5-14.5 nm 7.831
Sn11+ at kT = 30 eV: f in 12.5-14.5 nm 7.881
done: every assertion held
```
